# Complete siloxane condensation does not by itself prove a percolating network

**Q.** My hydrogen silsesquioxane film, HSiO\(_{1.5}\), has no Si–OH left. Every silicon carries one hydrogen and three bridging oxygens. Three-functional units gel once half of their functions have reacted, and mine have all reacted. The film must therefore be one continuous network.

**A.** Test that inference on the molecule H\(_8\)Si\(_8\)O\(_{12}\). Put a silicon at each corner of a cube, an oxygen bridge along each edge and a hydrogen pointing outward from each corner. With \(N\) silicons and \(B\) bridges, each bridge uses two silicon functions out of \(3N\), so the condensation is

\[
\alpha=\frac{2B}{3N}=\frac{2\times12}{3\times8}=1 .
\]

Nothing is left to condense, yet the molecule ends after eight silicons. A solid made of such cages meets your description without a single covalent path across it.

**Q.** Then what is wrong with the gel point of one half?

**A.** It contains an assumption about where the bridges go. Let units with \(f\) functions be linked at random, each function being linked with probability \(p\), and let finite clusters have no loops. Follow one link outward and call \(T\) the mean number of units found beyond it. The first unit counts as one, and each of its other \(f-1\) functions continues with probability \(p\):

\[
T=1+(f-1)pT\quad\Rightarrow\quad T=\frac{1}{1-(f-1)p}.
\]

A randomly chosen unit has \(f\) functions to start from, so the mean size of its cluster is

\[
S=1+fpT=\frac{1-(f-1)p+fp}{1-(f-1)p}=\frac{1+p}{1-(f-1)p}.
\]

This diverges at \(p=1/(f-1)\), which is \(1/2\) for \(f=3\). At \(p=0.30\) the formula gives 3.250, and a simulation of random linking gives 3.257. The cage breaks the no-loop assumption: its bridges return to silicons already in the molecule. Its size is 8 at \(p=1\), where random linking puts practically all units in one piece.

**Q.** If counting bridges cannot decide, what can?

**A.** Closed paths. Take a periodic model of the solid and give each bridge from silicon \(i\) to silicon \(j\) a cell shift \(\mathbf R_{ij}\), which says in which neighbouring cell \(j\) lies. Walk along bridges until you reach a silicon with the same label as the first, and add the shifts. A nonzero sum \(\mathbf W\) means that you stand on a translated copy of your starting atom. Repeating the walk takes you as far as you like, so the piece is infinite.

Suppose instead that every such sum vanishes. Then the summed shift from a reference atom to atom \(i\) does not depend on the route. Call it \(\mathbf t_i\), so that

\[
\mathbf R_{ij}=\mathbf t_j-\mathbf t_i .
\]

Each connected piece then contains one copy of each label it visits, and is finite. The number of linearly independent sums \(\mathbf W\), their rank, is the number of directions in which the piece extends.

**Q.** In my simulation cell, bonds do cross the boundaries. Is that not the same thing?

**A.** No. Centre the cage on a cell corner, and all 12 bridges cross a boundary. Going round one face of the cube, the shifts are \(-\hat{\mathbf x},-\hat{\mathbf y},+\hat{\mathbf x},+\hat{\mathbf y}\), in units of the cell edge. They add to zero. Every loop on the cube can be composed of faces, so the rank is 0.

A honeycomb sheet has two silicons per cell and three bridges between them, with shifts \(0,\hat{\mathbf x},\hat{\mathbf y}\). Going out by the second or third and back by the first gives \(\hat{\mathbf x}\) or \(\hat{\mathbf y}\). The rank is 2: the sheet percolates in its plane and not from sheet to sheet.

**Q.** Is there a three-dimensional network with the same local count as the cage?

**A.** Yes, the chiral three-connected cubic net. In a cubic cell of edge \(a\), place silicons at

\[
\tfrac a8(1,1,1),\quad \tfrac a8(3,7,5),\quad \tfrac a8(7,5,3),\quad \tfrac a8(5,3,7),
\]

and at the same four points moved by \(\tfrac a2(1,1,1)\). Bridge each silicon to its neighbours at distance \(l=a\sqrt2/4\). Each has three, so the cell again holds 8 silicons and 12 bridges. Starting at the first silicon, four successive bridges are

\[
\tfrac a4\left[(1,0,-1)+(1,1,0)+(1,0,1)+(1,-1,0)\right]=(a,0,0),
\]

and they end on its copy in the next cell. The structure is unchanged when \(x,y,z\) are permuted cyclically, so similar paths lead along \(y\) and \(z\), and the rank is 3.

Counting connected pieces in a periodic block of \(4\times4\times4\) cells agrees with these ranks: 64 pieces for the cages, 4 for the sheets, 1 for the net. Cage and net share \(\alpha=1\), the composition, and even the number of independent loops per cell, \(B-N+1=5\), when translated copies are identified. The difference lies in where the loops lead.

**Q.** Surely the vibrations would tell them apart?

**A.** Partly. Take a simple model: one scalar displacement per atom, a spring \(K\) on each Si–O bond, and hydrogen moving rigidly with its silicon. Let \(M\) be the mass of SiH, \(m\) that of O, and \(w=\omega^2\). For silicon displacements \(u_i\) and oxygen displacements \(o_{ij}\),

\[
(3K-Mw)u_i=K\sum_j o_{ij},\qquad (2K-mw)o_{ij}=K(u_i+u_j).
\]

For \(w\neq2K/m\), solve the second equation for \(o_{ij}\) and insert it in the first:

\[
(3K-Mw)(2K-mw)u_i=K^2\Big(3u_i+\sum_j u_j\Big).
\]

On the cube, choose patterns that either keep or change sign along each axis. Each axis with a sign change contributes 2 to \(L\), defined by \(3u_i-\sum_ju_j=Lu_i\). Thus \(L=0,2,4,6\), occurring 1, 3, 3 and 1 times. Substituting \(\sum_ju_j=(3-L)u_i\) gives

\[
(3K-Mw)(2K-mw)=K^2(6-L).
\]

For \(L=0\) one root is \(w=0\), the free translation of the cage. For \(L=6\) the right side vanishes and the silicon mode has \(w=3K/M\). The excluded value \(w=2K/m\) belongs to modes in which silicon rests and the oxygen displacements around each silicon add to zero. That is 8 conditions on 12 oxygens. One condition is redundant, because summing over either alternate set of corners counts every oxygen once. Five modes remain, completing the 20.

With \(K=100\) N/m, a round effective value between stretching and bending, the frequencies run from 0 through 187.5 cm\(^{-1}\) (three modes) to 622.2 cm\(^{-1}\). They illustrate the model and do not assign a measured spectrum.

**Q.** What does the spectrum know about the network?

**A.** Its low moments know nothing. The sum of \(w^n\) over all modes is the trace of the \(n\)th power of the mass-weighted force matrix, which adds up closed walks of \(n\) steps, including steps that stay on an atom. Until a walk can go round a ring, it sees the same local tree in both structures. The smallest cage ring has four Si and four O, and the net has no ring that short, so the first difference comes at \(n=8\). There are 6 faces, 8 starting atoms and 2 senses, and each step carries \(-K/\sqrt{Mm}\):

\[
\Delta\sum w^8=6\times8\times2\left(\frac{K^2}{Mm}\right)^4=96\left(\frac{K^2}{Mm}\right)^4 .
\]

Diagonalization, averaged over wavevectors for the net, gives no difference in the first seven moments to the printed digits and 96.000 in the eighth. So the spectrum can reveal four-silicon rings. That does not settle percolation, since cages joined into a network can keep those rings.

**Q.** And the sound waves?

**A.** In this scalar model they respond to connection over long distances. At wavevector \(\mathbf k\), a bridge into another cell carries the phase \(e^{i\mathbf k\cdot\mathbf R_{ij}}\). For unlinked cages, \(\mathbf R_{ij}=\mathbf t_j-\mathbf t_i\), so the new variables \(u_i'=e^{i\mathbf k\cdot\mathbf t_i}u_i\) remove every phase. The frequencies do not depend on \(\mathbf k\). The free translation stays at zero frequency, and the covalent sound speed is zero.

In the net, impose a slowly varying displacement with gradient \(\mathbf g\). Each oxygen settles midway between its neighbours' displacements, so a bridge acts as two springs in series, \(K/2\). The three bridge vectors at each silicon add to zero, so the forces balance without further relaxation. Cubic symmetry makes the average of \((\mathbf g\cdot\mathbf e)^2\) over bridge vectors \(\mathbf e\) equal to \(g^2l^2/3\). The energy per cell is

\[
E=\frac12\,\frac K2\,B\,\frac{l^2}{3}\,g^2 .
\]

For a long wave of unit amplitude, the averages of \(g^2\) and of the squared velocity are \(k^2/2\) and \(\omega^2/2\). Equating mean potential and kinetic energy, with cell mass \(M_{\rm cell}\), gives

\[
v^2=\frac{\omega^2}{k^2}=\frac{(K/2)Bl^2}{3M_{\rm cell}} .
\]

For \(l=0.31\) nm and \(M_{\rm cell}=424.74\) u \(=7.053\times10^{-25}\) kg,

\[
v=\sqrt{\frac{50\times12\times(0.31\times10^{-9})^2}{3\times7.053\times10^{-25}}}\ \text{m/s}\approx5220\ \text{m/s},
\]

as the computed bands also give. With the net's density \(\rho=1.046\) g/cm\(^3\), \(\rho v^2\) is 28.5 GPa.

**Q.** So if my film has a finite modulus, it is a covalent network after all?

**A.** Not even then, because cages touch. Let their centres form a body-centred lattice with neighbour distance \(d=0.80\) nm, each corner facing a corner of a neighbour. This is a lattice of springs chosen for simplicity, not a possible packing. With Si–H bonds of about 0.15 nm, the hydrogens would lie about 0.42 nm from their cage centre, beyond the midpoint at 0.40 nm, so facing hydrogens would overlap. At this spacing, real cages would have to sit so that their corners do not meet head-on. Give each contact a weak spring \(\kappa=2\) N/m.

Under a uniform gradient the contact forces on the corners follow the \(L=2\) patterns. The cage resists these with stiffness \(2\times K/2=K\), so a force \(F\) moves a corner by \(F/K\). Both facing corners yield. If the rigid-cage stretch would be \(\Delta\), the true one is \(\Delta-2F/K\), and

\[
F=\kappa\left(\Delta-\frac{2F}{K}\right)\quad\Rightarrow\quad
\kappa_{\rm eff}=\frac F\Delta=\frac{\kappa}{1+2\kappa/K}=\frac{2}{1.04}=1.923\ \text{N/m}.
\]

Each cage has eight contacts, each shared by two cages, which makes four contacts per cage. The previous energy argument, with \(\kappa_{\rm eff}\), 4 and \(d\) in place of \(K/2\), \(B\) and \(l\), gives

\[
v=\sqrt{\frac{4\kappa_{\rm eff}d^2}{3M_{\rm cell}}}\approx1525\ \text{m/s}.
\]

At this model lattice's density of 1.789 g/cm\(^3\), which is set by the chosen \(d\), \(\rho v^2\) is 4.2 GPa. The contrast with 28.5 GPa depends on the chosen springs and densities, but a nonzero stiffness needs no covalent path.

**Q.** What would turn the cages into a network?

**A.** Join them. Replace two Si–H corners on different cages by one Si–O–Si link. The linked silicons now have four bridges, there is still no Si–OH, and condensation remains complete at every stage.

Let a fraction \(q\) of all corners be linked at random. Each cage has \(f=8\) functions, so the loop-free threshold is \(q=1/7\approx0.143\). A link uses two corners, hence there are \(8q/2=4q=0.571\) links per cage at that point. With the 0.394 nm\(^3\) per cage of the spring lattice, this is 1.45 links per nm\(^3\). The figure is rough: at \(d=0.80\) nm facing silicons are only 0.26 nm apart, and spacing the cages so that a 0.31 nm bridge fits head-on lowers it to about 1.2.

Above threshold, let \(u\) be the probability that a given corner does not lead to the infinite piece. Either it is unlinked, or it leads to a cage whose other seven corners all fail:

\[
u=1-q+qu^7,\qquad P=1-u^8,
\]

where \(P\) is the fraction of cages in the infinite piece. At \(q=0.25\) this gives \(P=0.824\), and the simulated largest piece holds 0.825. Among 100,000 simulated cages, the largest piece holds 0.1% at \(q=0.12\), a share that shrinks as the population grows, and 38% at \(q=0.17\). All these films are fully condensed.

**Q.** Cages in a solid link only to neighbours. Does that matter?

**A.** It raises the threshold. Consider paths of \(n\) links that start at one cage and visit no cage twice. They never step straight back, so there are at most \(8\times7^{n-1}\) of them, and each is present with probability \(q^n\) because its links are all different. For \(q<1/7\) the expected number of long paths tends to zero, so a lattice with eight neighbours cannot percolate below \(1/7\). Some links close loops between cages already joined, and these do not extend the cluster.

On the body-centred lattice, simulated spanning begins on average at \(q=0.177\pm0.003\) for 10 cells across and \(0.179\pm0.001\) for 18, where the ranges are standard errors. The larger size needs about 0.72 links per cage, 25% more than the loop-free estimate. The threshold still drifts upward with size, to about 0.180 for 30 to 50 cells across, where the excess is 26%.

**Q.** How close is this to a real spin-on film?

**A.** The separate cages and the net have the composition of hydrogen silsesquioxane, whereas each link between cages removes two hydrogens and adds one oxygen. All these structures are idealized limits. Real resins also contain partly open cages and residual silanol, and curing can open cages and rearrange bridges. Such opening supplies other routes to a network, and the model does not say how far it moves the threshold; the shift of about a quarter covers spatial loops alone. The net's density is low for a cured film, for which 1.4 g/cm\(^3\) is a rough figure, and its 28.5 GPa is high against the several GPa typical of such films. The spring is also uncertain: a value of 400 N/m, nearer to pure Si–O stretching, doubles the net's sound speed to 10,440 m/s, too fast for a silica-like solid. The scalar model omits rotations, polarization and bond angles, and it lets every bridge resist sideways motion. With vector displacements and springs acting only along the Si–Si lines, this net would not resist shear at all, so connection alone does not fix the stiffness. In the same way, contact springs acting only along the lines between cage centres would resist compression but leave some shears free.

Temperature matters most for the contacts. In the harmonic model their rms stretch is 0.024 nm at 300 K and 0.035 nm at 673 K, a rough cure temperature. The model keeps the cages in place by construction, so it cannot show that an unlinked film would survive the cure.

**Q.** Then what may I conclude from the missing silanol?

**A.** That the condensation reaction has run out of Si–OH groups. To claim a network you need evidence of connection across the sample. In an atomistic model, look for one connected piece that holds nearly all the silicons and whose closed paths give summed shifts of rank 3. Check also that adding and subtracting these shifts can produce every cell translation. If only some can be reached, the silicons form one piece in the periodic cell, but the solid consists of interpenetrating nets that share no bridge. A nonzero sum alone shows even less, since it also occurs in separate chains or sheets. In a film, a large fraction that stays undissolved is useful evidence, provided that the solvent dissolves free cages, reaches the whole film and leaves Si–O bonds intact. The numerical output lists the remaining mode frequencies and structural counts.

## Numbers as computed

```
LOCAL COUNT AND TOPOLOGY
cage: Si 8, bridges 12, condensation 1.00, loops 5
net: Si 8, bridges 12, condensation 1.00, loops 5
cage bridges crossing a cell boundary: 12
cage: winding rank 0, pieces in 4x4x4 cells 64
sheet: winding rank 2, pieces in 4x4x4 cells 4
net: winding rank 3, pieces in 4x4x4 cells 1
largest piece in cage crystal: 8 Si
RANDOM LINKING
f=3, p=0.30: mean size simulated 3.257, formula 3.250
f=3, p=1: largest piece holds 1.0000 of all units
f=8, q=0.05: mean size simulated 1.628, formula 1.615
f=8, q=0.25: largest fraction simulated 0.8246, formula 0.8244
f=8, q=0.12: largest fraction 0.0010
f=8, q=0.17: largest fraction 0.3808
tree threshold for linked corners: 0.1429
links per cage at tree threshold: 0.571
link density there: 1.45 per nm^3
bcc spanning threshold, size 10: 0.1766 +- 0.0026
bcc spanning threshold, size 18: 0.1791 +- 0.0012
links per cage at size-18 threshold: 0.716
VIBRATIONS
inputs: K 100 N/m, kappa 2 N/m, l 0.31 nm, d 0.80 nm
masses: SiH 29.094 u, O 15.999 u, cage 424.74 u
cage mode 0.0 cm^-1, multiplicity 1
cage mode 187.5 cm^-1, multiplicity 3
cage mode 284.2 cm^-1, multiplicity 3
cage mode 418.3 cm^-1, multiplicity 1
cage mode 460.6 cm^-1, multiplicity 5
cage mode 553.5 cm^-1, multiplicity 3
cage mode 593.3 cm^-1, multiplicity 3
cage mode 622.2 cm^-1, multiplicity 1
cage bands, largest relative change with k: below 1e-10
net lowest mode at zone face: 98.0 cm^-1
moments 1 to 7, largest cage-net gap: 0.00000
moment 8, cage minus net: 96.000 (K^2/Mm)^4
net cell edge: 0.8768 nm
net density: 1.046 g/cm^3
net sound speed: bands 5220 m/s, formula 5220 m/s
net modulus rho v^2: 28.51 GPa
net sound speed with K = 400 N/m: 10440 m/s
NEGLECTED CONTACTS BETWEEN UNLINKED CAGES
volume per cage: 0.3941 nm^3
cage crystal density: 1.789 g/cm^3
effective contact spring: 1.923 N/m
contact sound speed: bands 1525 m/s, formula 1525 m/s
contact modulus rho v^2: 4.16 GPa
mean-square stretch relative to rigid cages: 1.080
rms contact stretch at 300 K: 0.0236 nm
rms contact stretch at 673 K: 0.0354 nm
```
